# Copper limiting current with added acid: a Nernst-Planck film algorithm: test program

```python
"""Limiting-current enhancement in a copper sulphate / sulphuric acid film.

Result under test: E = 2 - 3 u^2/(1 + u + u^2), u = (a/(c+a))^(1/3), where
  c = bulk copper sulphate, a = bulk sulphuric acid (fully dissociated),
  E = limiting current / pure-diffusion current 2 F D_Cu c / delta.
Only Cu2+ reacts. y = exp(F Phi/RT), equal to 1 at the bulk edge of the film.
h, s, b = bulk H+, SO4(2-), HSO4(-). Concentrations are in mol/L.
Diffusivities in the numerical solvers are in units of D_Cu.
"""
import math
import numpy as np
from scipy.constants import N_A, R, e, epsilon_0
from scipy.integrate import quad, solve_bvp, solve_ivp

F = e * N_A
T = 298.15
COPPER = 0.30            # mol/L
DELTA_UM = 50.0          # film thickness, micrometre
D_CU, D_H, D_SO4, D_HSO4 = 0.7e-5, 9e-5, 1.1e-5, 1.3e-5   # cm2/s, rough
RH, RS, RB = D_H / D_CU, D_SO4 / D_CU, D_HSO4 / D_CU
GAMMA43 = math.gamma(4 / 3)


def descend(func, slope):
    """Newton iteration from y = 1; convexity makes every step go down."""
    y = 1.0
    for count in range(1, 200):
        step = func(y) / slope(y)
        assert step > -1e-11 * y, "Newton iterate went up"
        y -= step
        if abs(step) < 1e-12 * y:
            return y, count
    raise RuntimeError("Newton iteration did not converge")


def film_limit(cu, h, s, b=0.0):
    """Wall value of y, enhancement and Newton count at limiting current."""
    if h == 0.0:
        return 0.0, (cu + s) / cu, 0
    y, count = descend(lambda v: 2*s*v**3 + b*v**2 - h,
                       lambda v: 6*s*v**2 + 2*b*v)
    wall_total = h / y + s * y**2 + b * y
    return y, (cu + h + s + b - wall_total) / cu, count


def film_profile(cu, acid, load, xi):
    """Cu, H, SO4 and y at x/delta = xi, at a fraction load of the limit."""
    s = cu + acid
    flux = load * film_limit(cu, 2 * acid, s)[1] * cu
    target = 2 * s + acid - flux * (1 - xi)
    y, _ = descend(lambda v: 2*s*v**2 + acid/v - target,
                   lambda v: 4*s*v - acid/v**2)
    return s*y**2 - acid/y, 2*acid/y, s*y**2, y


def closed_form(cu, acid):
    u = (acid / (cu + acid)) ** (1 / 3)
    return 2 - 3 * u**2 / (1 + u + u**2)


def transport_bvp(proton, wall_cu=0.0, flow=0.0, length=1.0):
    """Full Nernst-Planck problem, bulk copper scaled to 1.

    flow = 0: stagnant film. flow = 1: velocity 3 x^2 towards the wall.
    Unknowns: Cu, H, and their fluxes towards the wall; parameter: current.
    """
    def rhs(x, q, par):
        cu, h, g_cu, g_h = q
        so4 = cu + h / 2
        g_so4 = (2 * g_cu + g_h - par[0]) / 2
        field = (2*g_cu + g_h/RH - 2*g_so4/RS) / (4*cu + h + 4*so4)
        dcu = g_cu - 2 * cu * field
        dh = g_h / RH - h * field
        return np.vstack([dcu, dh, -3*flow*x**2*dcu, -3*flow*x**2*dh])

    def ends(qa, qb, par):
        return np.array([qa[0] - wall_cu, qa[3], 2 * qa[2] - par[0],
                         qb[0] - 1.0, qb[1] - proton])

    x = np.linspace(0, length, 241)
    guess = np.vstack([wall_cu + (1 - wall_cu) * np.minimum(x, 1.0),
                       np.full_like(x, proton),
                       np.full_like(x, 1.2), np.zeros_like(x)])
    sol = solve_bvp(rhs, ends, x, guess, p=[2.4], tol=1e-6, max_nodes=20000)
    assert sol.success, sol.message
    return sol.p[0] / 2, sol


def march(cu, h, s, b=0.0, ka=None, rb=RB):
    """Integrate from bulk to the point where copper vanishes, unit flux.

    Imposed: zero total proton flux, zero total sulphate flux, neutrality
    and, if ka is given, local equilibrium H*SO4 = ka*HSO4.
    """
    def rhs(_, q):
        c1, ch, cs, cb = q
        last = [0, 0, 0, 1, 0] if ka is None else [0, cs, ch, -ka, 0]
        matrix = np.array([[1, 0, 0, 0, 2 * c1],
                           [0, RH, 0, rb, RH * ch - rb * cb],
                           [0, 0, RS, rb, -2 * RS * cs - rb * cb],
                           [2, 1, -2, -1, 0], last], dtype=float)
        return -np.linalg.solve(matrix, [1, 0, 0, 0, 0])[:4]

    def copper_gone(_, q):
        return q[0]
    copper_gone.terminal = True
    sol = solve_ivp(rhs, (0, 3 * cu), [cu, h, s, b], events=copper_gone,
                    rtol=1e-9, atol=1e-12, max_step=0.02 * cu)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0] / cu


def speciate(cu, acid, ka):
    """Bulk H, SO4, HSO4 for a bisulphate dissociation constant ka."""
    s = cu + acid
    total = 2 * acid + s + ka
    b = 4 * acid * s / (total + math.sqrt(total**2 - 8 * acid * s))
    return 2 * acid - b, s - b, b


# ---- closed form and Newton algorithm against numerical transport ----
for acid in (0.001, 0.01, 0.1, 0.3, 1.8):
    newton = film_limit(COPPER, 2 * acid, COPPER + acid)[1]
    marched = march(COPPER, 2 * acid, COPPER + acid)
    assert abs(newton - closed_form(COPPER, acid)) < 1e-9
    assert abs(marched - closed_form(COPPER, acid)) < 1e-5
for acid in (0.1, 0.3, 1.8):
    flux, _ = transport_bvp(2 * acid / COPPER)
    assert abs(flux - closed_form(COPPER, acid)) < 1e-4

# ---- profiles at the limit, and a current below the limit ----
ACID = 0.30
flux, sol = transport_bvp(2 * ACID / COPPER)
for xi in (0.0, 0.2, 0.5, 0.8):
    cu_x, h_x, _, _ = film_profile(COPPER, ACID, 1.0, xi)
    assert np.allclose(sol.sol(xi)[:2] * COPPER, [cu_x, h_x], atol=1e-4)
wall60 = film_profile(COPPER, ACID, 0.6, 0.0)
flux60, _ = transport_bvp(2 * ACID / COPPER, wall_cu=wall60[0] / COPPER)
assert abs(flux60 - 0.6 * closed_form(COPPER, ACID)) < 1e-4

# ---- limiting laws for a trace and for an excess of acid ----
trace = film_limit(1.0, 2e-9, 1 + 1e-9)[1]
assert abs((2 - trace) / (3 * 1e-9 ** (2 / 3)) - 1) < 0.002
excess = film_limit(1.0, 2e3, 1 + 1e3)[1]
assert abs((excess - 1) * 3e3 - 1) < 0.003

# ---- the excess over one is the migration integral ----
s_b = COPPER + ACID
y_wall, enh, newton_count = film_limit(COPPER, 2 * ACID, s_b)
migration = quad(lambda p: 2 * (s_b*math.exp(2*p) - ACID*math.exp(-p)),
                 math.log(y_wall), 0)[0]
assert abs(migration - (enh - 1) * COPPER) < 1e-9

# ---- bisulphate: same algorithm, any bisulphate diffusivity ----
for ka in (0.01, 0.1):
    for acid in (0.1, 0.3, 1.8):
        h, s, b = speciate(COPPER, acid, ka)
        direct = film_limit(COPPER, h, s, b)[1]
        for rb in (RB, 3 * RB):
            assert abs(march(COPPER, h, s, b, ka, rb) - direct) < 1e-5

# ---- convective layer: binary salt and excess-acid checks ----
d_salt = 2 * RS / (1 + RS)
binary_convective = 2 * d_salt ** (-1 / 3)
flux, _ = transport_bvp(0.0, wall_cu=0.05, flow=1.0, length=6.0)
assert abs(flux * GAMMA43 / 0.95 - binary_convective) < 2e-3
flux, _ = transport_bvp(100.0, flow=1.0, length=6.0)
assert abs(flux * GAMMA43 - 1) < 0.02

# ---- ion pairs CuSO4(aq) in the acid-free bath, pair diffusing as Cu ----
PAIRED = 0.5


def paired_by_quadrature(fraction):
    q_bulk = 1 - fraction
    k_pair = fraction / q_bulk**2

    def per_slope(q):
        dpair = 2 * k_pair * q
        slope = np.linalg.solve([[1 + dpair, 1], [RS + dpair, -RS]], [1, 0])
        return 1 / slope[0]
    return quad(per_slope, 0, q_bulk)[0]


paired_enh = 2 * (1 - PAIRED) + (1 + 1 / RS) * PAIRED
assert abs(paired_by_quadrature(PAIRED) - paired_enh) < 1e-8

# ---- worked example ----
i_diff = 2 * F * D_CU * (COPPER * 1e-3) / (DELTA_UM * 1e-4) * 1e3  # mA/cm2
print(f"Copper {COPPER:.2f} mol/L, film {DELTA_UM:.0f} um, T {T:.2f} K")
print(f"Rough D (1e-5 cm2/s): Cu {D_CU*1e5:.1f}, H {D_H*1e5:.1f}, "
      f"SO4 {D_SO4*1e5:.1f}, HSO4 {D_HSO4*1e5:.1f}")
print(f"Pure-diffusion current i_D = {i_diff:.1f} mA/cm2")
print("acid mol/L | u | E | i_L mA/cm2 | migration share %")
levels = (0.0, 0.001, 0.01, 0.1, 0.3, 1.8)
plain, with_b = [], []
for acid in levels:
    y0, enhancement, _ = film_limit(COPPER, 2 * acid, COPPER + acid)
    plain.append(enhancement)
    h, s, b = speciate(COPPER, acid, 0.1)
    with_b.append(film_limit(COPPER, h, s, b)[1])
    print(f"{acid:.3f} | {y0:.4f} | {enhancement:.4f} | "
          f"{enhancement*i_diff:.1f} | {100*(1-1/enhancement):.1f}")
assert np.all(np.diff(plain) < 0) and np.all(np.diff(with_b) < 0)

print(f"Profile at the limit, acid {ACID:.2f} mol/L, "
      f"{newton_count} Newton steps for the wall value")
print("x/delta | Cu | H | SO4 mol/L | potential mV")
for xi in (0.0, 0.25, 0.5, 0.75, 1.0):
    cu_x, h_x, s_x, y = film_profile(COPPER, ACID, 1.0, xi)
    mv = 1e3 * R * T / F * math.log(y)
    print(f"{xi:.2f} | {round(cu_x, 4)+0.0:.4f} | {h_x:.4f} | {s_x:.4f} | "
          f"{round(mv, 2)+0.0:.2f}")
print(f"At 60 % of the limit: wall Cu {wall60[0]:.4f}, "
      f"wall H {wall60[1]:.4f} mol/L")

print("Neglected effects:")
print("Bisulphate, E for rough Ka = 0.01 and 0.1 mol/L:")
for acid in (0.1, 0.3, 1.8):
    pair = []
    for ka in (0.01, 0.1):
        h, s, b = speciate(COPPER, acid, ka)
        pair.append(film_limit(COPPER, h, s, b)[1])
    print(f"  acid {acid:.1f} mol/L: {pair[0]:.3f} and {pair[1]:.3f} "
          f"(full dissociation {closed_form(COPPER, acid):.3f})")
print("Convective layer (E relative to its own excess-acid limit):")
print(f"  acid 0.0 mol/L: {binary_convective:.3f}")
for acid in (0.1, 0.3, 1.8):
    flux, _ = transport_bvp(2 * acid / COPPER, flow=1.0, length=6.0)
    print(f"  acid {acid:.1f} mol/L: {flux*GAMMA43:.3f}")
print(f"Ion pairs, acid-free, assumed paired fraction {PAIRED:.1f}: "
      f"E = {paired_enh:.3f}")
VISCOSITY_RATIO = 1.3
print(f"Viscosity up by assumed factor {VISCOSITY_RATIO:.1f}: "
      f"i_L down {100*(1-1/VISCOSITY_RATIO):.0f} % at fixed film")
EPS_WATER = 78.0
debye = math.sqrt(EPS_WATER * epsilon_0 * R * T
                  / (F**2 * 8 * COPPER * 1e3))
space_charge = (debye**2 * DELTA_UM * 1e-6) ** (1 / 3)
print(f"Acid-free bulk Debye length {debye*1e9:.2f} nm "
      f"(rough permittivity {EPS_WATER:.0f})")
print(f"Wall space-charge scale, acid-free: {space_charge*1e9:.0f} nm, "
      f"{100*space_charge/(DELTA_UM*1e-6):.3f} % of film")
MARGIN = 0.3
print(f"Equilibrium (Nernst) wall/bulk Cu ratio at rough {MARGIN:.1f} V hydrogen margin, deposition overpotential ignored: "
      f"{math.exp(-2*F*MARGIN/(R*T)):.1e}")
print("all tests passed")
```

Running it gives:

```
Copper 0.30 mol/L, film 50 um, T 298.15 K
Rough D (1e-5 cm2/s): Cu 0.7, H 9.0, SO4 1.1, HSO4 1.3
Pure-diffusion current i_D = 81.0 mA/cm2
acid mol/L | u | E | i_L mA/cm2 | migration share %
0.000 | 0.0000 | 2.0000 | 162.1 | 50.0
0.001 | 0.1492 | 1.9430 | 157.5 | 48.5
0.010 | 0.3183 | 1.7859 | 144.7 | 44.0
0.100 | 0.6300 | 1.4126 | 114.5 | 29.2
0.300 | 0.7937 | 1.2202 | 98.9 | 18.0
1.800 | 0.9499 | 1.0509 | 85.2 | 4.8
Profile at the limit, acid 0.30 mol/L, 6 Newton steps for the wall value
x/delta | Cu | H | SO4 mol/L | potential mV
0.00 | 0.0000 | 0.7560 | 0.3780 | -5.94
0.25 | 0.0854 | 0.7031 | 0.4370 | -4.07
0.50 | 0.1620 | 0.6619 | 0.4930 | -2.52
0.75 | 0.2330 | 0.6283 | 0.5472 | -1.18
1.00 | 0.3000 | 0.6000 | 0.6000 | 0.00
At 60 % of the limit: wall Cu 0.1322, wall H 0.6773 mol/L
Neglected effects:
Bisulphate, E for rough Ka = 0.01 and 0.1 mol/L:
  acid 0.1 mol/L: 2.058 and 1.724 (full dissociation 1.413)
  acid 0.3 mol/L: 1.906 and 1.521 (full dissociation 1.220)
  acid 1.8 mol/L: 1.165 and 1.149 (full dissociation 1.051)
Convective layer (E relative to its own excess-acid limit):
  acid 0.0 mol/L: 1.871
  acid 0.1 mol/L: 1.308
  acid 0.3 mol/L: 1.160
  acid 1.8 mol/L: 1.037
Ion pairs, acid-free, assumed paired fraction 0.5: E = 1.818
Viscosity up by assumed factor 1.3: i_L down 23 % at fixed film
Acid-free bulk Debye length 0.28 nm (rough permittivity 78)
Wall space-charge scale, acid-free: 16 nm, 0.031 % of film
Equilibrium (Nernst) wall/bulk Cu ratio at rough 0.3 V hydrogen margin, deposition overpotential ignored: 7.2e-11
all tests passed
```
